# Electron density from the reflectivity zero of a Drude film

## Problem

A doped semiconductor film is described by an undamped Drude model. Its background relative permittivity is \(\varepsilon_b=11\) and its electrons have effective mass \(m=0.07\,m_e\), where \(m_e\) is the free-electron mass. Light arrives from vacuum at normal incidence. The front-surface reflectivity, meaning that of the vacuum–film interface alone, is zero at the vacuum wavelength \(\lambda=20\) µm. What is the electron density \(n\)?

SI equations are used, and fields vary as \(e^{-i\omega t}\). The film is non-magnetic. The background permittivity describes everything except the free electrons and is taken as constant.

## A tempting solution

The permittivity of the film is

\[
\varepsilon(\omega)=\varepsilon_b-\frac{\omega_p^2}{\omega^2},\qquad \omega_p^2=\frac{ne^2}{\varepsilon_0 m}.
\]

Where \(\varepsilon<0\), no wave propagates in the film and the light is reflected. Where \(\varepsilon>0\), a wave propagates and light can enter. The reflection therefore seems to stop at the boundary between the two regimes, \(\varepsilon=0\). This gives \(\omega_p^2=\varepsilon_b\omega^2\) and

\[
n_{\rm wrong}=\frac{\varepsilon_0 m\,\varepsilon_b\,\omega^2}{e^2}=2.146\times10^{18}\ \text{cm}^{-3}.
\]

## Where it fails

The permittivity is right, and so is the statement about propagation. The fault is the step from "a wave can propagate" to "nothing is reflected". Reflection at an interface measures the mismatch between two media. Vacuum has permittivity 1, so a medium with permittivity 0 is badly mismatched to it. The reflection amplitude derived below is \(r=(1-N)/(1+N)\), with \(N=\sqrt{\varepsilon}\). At \(\varepsilon=0\) it gives \(r=1\), so the tempting condition selects total reflection, the opposite of what was observed.

## Solution

**Response of the electrons.** Let the field in the film be \(E_0\cos\omega t\). An electron of charge \(-e\) obeys

\[
m\ddot x=-eE_0\cos\omega t .
\]

Integrating twice gives

\[
x(t)=\frac{eE_0}{m\omega^2}\cos\omega t+v_0t+x_0 .
\]

The constants \(v_0\) and \(x_0\) describe a drift and an offset, which do not oscillate at \(\omega\) and do not contribute to the optical response. The oscillating displacement is in phase with the field. Because the charge is negative, the resulting polarisation \(-nex\) opposes the field. Adding the background polarisation \(\varepsilon_0(\varepsilon_b-1)E\), we have

\[
D=\varepsilon_0E+\varepsilon_0(\varepsilon_b-1)E-\frac{ne^2}{m\omega^2}E
=\varepsilon_0\left(\varepsilon_b-\frac{\omega_p^2}{\omega^2}\right)E .
\]

The bracket is the permittivity quoted above. In this convention \(\omega_p\) does not contain the background.

**Reflection at the interface.** Let the light travel along \(z\), with \(E\) along \(x\) and \(H\) along \(y\). A wave \(e^{ikz-i\omega t}\) in the film has \(k^2=\varepsilon\omega^2/c^2\), so \(k=N\omega/c\). Faraday's law, \(\partial E/\partial z=-\mu_0\,\partial H/\partial t\), becomes \(ikE=i\omega\mu_0H\), and therefore

\[
H=\frac{k}{\omega\mu_0}E=\frac{N}{\mu_0c}E .
\]

For a wave running backwards, \(k\) and hence \(H\) change sign. Take incident amplitude 1, reflected amplitude \(r\) and transmitted amplitude \(t\). Continuity of the tangential fields \(E\) and \(H\) requires

\[
1+r=t,\qquad 1-r=Nt .
\]

Substituting the first into the second gives \(1-r=N+Nr\), so

\[
r=\frac{1-N}{1+N},\qquad R=|r|^2 .
\]

**The condition for zero reflectivity.** \(R=0\) requires \(N=1\), hence

\[
\varepsilon=1 .
\]

The film must look like vacuum at this wavelength. If \(\varepsilon<0\), then \(N=i\kappa\) with \(\kappa>0\). The numbers \(1-i\kappa\) and \(1+i\kappa\) have equal modulus, so \(R=1\) and no zero can hide there. At fixed wavelength \(\varepsilon\) falls linearly with \(n\), so it passes through 1 once, and the density is unique.

**The density.** Setting \(\varepsilon=1\),

\[
\varepsilon_b-\frac{\omega_p^2}{\omega^2}=1
\quad\Longrightarrow\quad
\omega_p^2=(\varepsilon_b-1)\,\omega^2 .
\]

With \(\omega_p^2=ne^2/(\varepsilon_0m)\) and \(\omega=2\pi c/\lambda\),

\[
n=\frac{\varepsilon_0m(\varepsilon_b-1)\omega^2}{e^2}
=\frac{4\pi^2c^2\varepsilon_0m(\varepsilon_b-1)}{e^2\lambda^2}.
\]

At 20 µm, \(\omega=9.418\times10^{13}\) rad/s. In SI units

\[
n=\frac{(8.854\times10^{-12})(0.07\times9.109\times10^{-31})(10)(9.418\times10^{13})^2}{(1.602\times10^{-19})^2}
=1.951\times10^{24}\ \text{m}^{-3},
\]

that is,

\[
\boxed{n\approx1.95\times10^{18}\ \text{cm}^{-3}} .
\]

A separate numerical calculation integrated the electron's motion over one optical period, extracted its component at \(\omega\), and solved the two matching equations for the density at which \(r\) vanishes. It also gave \(1.951\times10^{18}\) cm\(^{-3}\).

## Reading the result

The wrong and right densities differ by the factor \(\varepsilon_b/(\varepsilon_b-1)=1.1\). Their difference, \(\varepsilon_0m\omega^2/e^2\), does not depend on \(\varepsilon_b\). The relative error of the tempting solution, \(1/(\varepsilon_b-1)\), is therefore small for a large background permittivity and grows without limit as \(\varepsilon_b\to1\). In that limit the zero condition gives \(n\to0\), because without a background polarisation there is nothing for the electrons to cancel.

At the correct density, since \(\omega_p^2/\omega^2\) is proportional to \(\lambda^2\), the permittivity at a general wavelength is

\[
\varepsilon(\lambda)=11-10\left(\frac{\lambda}{20\ \text{µm}}\right)^2 .
\]

At short wavelengths, within the constant-background model, \(\varepsilon\to11\) and \(R\to0.288\). The reflectivity falls to zero at 20 µm and then climbs to 1 where \(\varepsilon=0\), at \(\lambda=20\sqrt{1.1}=20.98\) µm. The zero and the edge of total reflection are thus distinct features about 1 µm apart.

Since \(n\propto\lambda^{-2}\), a small reading error gives \(\delta n/n\approx-2\,\delta\lambda/\lambda\). Reading 20.1 µm instead of 20 µm lowers the inferred density by about 1%, to \(1.932\times10^{18}\) cm\(^{-3}\). The density is also proportional to the assumed mass, so a relative error in \(m\) passes directly into \(n\).

## Why "front-surface" is needed

Suppose the film has thickness \(d\) and lies on a thick substrate of index \(N_s\). Inside the film there is a forward wave \(ae^{ikz}\) and a backward wave \(be^{-ikz}\). At \(z=d\) their ratio is the reflection amplitude of the back interface. The same matching as before, now with index \(N\) on the incident side, gives \(N(1-r_2)=N_s(1+r_2)\), so

\[
\frac{b}{a}=r_2e^{2ikd},\qquad r_2=\frac{N-N_s}{N+N_s}.
\]

At the front, continuity now reads

\[
1+r=a+b,\qquad 1-r=N(a-b).
\]

For \(N=1\), adding the equations gives \(a=1\), and subtracting them gives \(r=b\). Since \(k\) is real without damping,

\[
|r|^2=|r_2|^2=\left(\frac{1-N_s}{1+N_s}\right)^2 .
\]

The thickness has dropped out. At 20 µm the ideal film is optically invisible, and the instrument sees the bare substrate. For a lossless substrate of permittivity 11 this means \(R=0.288\), not zero. At 20 µm, therefore, the total reflectivity of this ideal film on such a substrate does not vanish. For a suitable thickness, interference can produce a zero at another wavelength, but that zero does not mark \(\varepsilon=1\). The back reflection has to be removed or absorbed.

## What damping does

A real film absorbs. Adding a friction force \(-m\dot x/\tau\), with scattering time \(\tau\), and using complex amplitudes, we obtain

\[
-m\omega^2x=-eE+\frac{i\omega m}{\tau}x
\quad\Longrightarrow\quad
x=\frac{eE}{m(\omega^2+i\omega/\tau)} .
\]

The permittivity becomes \(\varepsilon=\varepsilon_b-\omega_p^2/(\omega^2+i\omega/\tau)\). At 20 µm and the ideal density, \(\omega_p^2=(\varepsilon_b-1)\omega^2\). Writing \(s=\omega\tau\) and making the denominator real gives

\[
\varepsilon=\varepsilon_b-(\varepsilon_b-1)\frac{s^2-is}{s^2+1}
=1+\frac{\varepsilon_b-1}{s^2+1}+i\,\frac{(\varepsilon_b-1)s}{s^2+1}.
\]

Take a mobility \(\mu=2500\) cm²/Vs, a rough value for heavily doped n-type GaAs at room temperature. Then \(\tau=m\mu/e=99.5\) fs and \(s=9.37\), so \(s^2+1\approx88.8\) and

\[
\varepsilon\approx1+0.113+1.055\,i .
\]

Although \(s\) is well above 1, the imaginary part is not small, because the factor \(\varepsilon_b-1=10\) multiplies \(1/s\). The front reflectivity at 20 µm is now 0.048. With \(\operatorname{Im}\varepsilon>0\), the condition \(\varepsilon=1\) cannot be met at any real frequency, so the zero becomes a minimum.

The minimum also moves. Let \(\varepsilon=\varepsilon'+i\varepsilon''\), \(A=|\varepsilon|=|N|^2\) and \(N'=\operatorname{Re}N\). Then

\[
R=\frac{A+1-2N'}{A+1+2N'},\qquad N'^2=\frac{A+\varepsilon'}{2},
\]

so \(R\) increases with \(F=(A+1)^2/(A+\varepsilon')\). Using \(\partial A/\partial\varepsilon'=\varepsilon'/A\) and \(\partial A/\partial\varepsilon''=\varepsilon''/A\),

\[
\frac{\partial\ln F}{\partial\varepsilon'}=\frac{2\varepsilon'-A-1}{A(A+1)},\qquad
\frac{\partial\ln F}{\partial\varepsilon''}=\frac{\varepsilon''}{A}\left(\frac{2}{A+1}-\frac{1}{A+\varepsilon'}\right).
\]

At 20 µm, \(A\approx1.53\). The first derivative is negative and the second positive. Going to shorter wavelength raises \(\varepsilon'\) and lowers \(\varepsilon''\), and both changes reduce \(R\). The minimum accordingly lies at 19.62 µm, with \(R=0.043\). To bring it back to 20 µm with \(\tau\) held fixed, the density must be \(1.875\times10^{18}\) cm\(^{-3}\), which is 3.9% below the ideal result.

Absorption also suppresses the back reflection. The intensity decays as \(e^{-z/\ell}\), with \(\ell=\lambda/(4\pi\operatorname{Im}N)=3.47\) µm at 20 µm. The returning amplitude crosses the film twice, and each crossing contributes \(e^{-d/2\ell}\), so \(|b/a|=|r_2|e^{-d/\ell}\). At the ideal density and on the substrate of permittivity 11, a 2 µm film has a total reflectivity of 0.26, far above that of the front surface alone. For a 10 µm film the factor \(e^{-10/3.47}\) is about 0.06, and the total is 0.060, against 0.048 for the front surface alone. Even here the back matters, because the weak returning wave adds to the front reflection in amplitude, with a phase that depends on the thickness. It can lower the total as well as raise it: a 6 µm film gives 0.018. For the 10 µm film it moves the minimum from 19.62 µm to about 18.9 µm, which by \(n\propto\lambda^{-2}\) would overstate the density by about 7%. The front-surface formula needs \(d\gg\ell\), or a back interface that returns no light to the detector.

## What the lattice and the band do

**Polar lattice.** If \(\varepsilon_b=11\) denotes the electronic background alone, the vibrating ions add a further term. Let \(E_{\rm ph}\) now denote the photon energy. An undamped lattice oscillator has its pole at the transverse phonon energy \(E_{TO}\):

\[
\varepsilon_{\rm lat}=\frac{C}{E_{TO}^2-E_{\rm ph}^2}.
\]

Without free electrons, the total permittivity vanishes at the longitudinal phonon energy \(E_{LO}\). This fixes \(C=\varepsilon_b(E_{LO}^2-E_{TO}^2)\). With rough GaAs values of 33 and 36 meV, and a photon energy of 61.99 meV,

\[
\varepsilon_{\rm lat}=\frac{11(36^2-33^2)}{33^2-61.99^2}=-0.827 .
\]

The light oscillates faster than the lattice resonance, so the ions respond out of phase and already lower the permittivity. Fewer electrons are needed to reach \(\varepsilon=1\). Without damping the density scales by \((10-0.827)/10\), to \(1.790\times10^{18}\) cm\(^{-3}\), a change of −8.3%. If 11 is instead the complete background at 20 µm, lattice included, this correction must not be applied again.

**Non-parabolic band.** The optical response depends on how readily the occupied states accelerate, which is set by the band curvature. For an isotropic band with electron energy \(\mathcal E(k)\) and occupation \(f\), averaging the curvature over directions gives

\[
\frac{n}{m_{\rm opt}}=\frac{1}{\pi^2}\int_0^\infty k^2f\,\frac{\nabla_k^2\mathcal E}{3\hbar^2}\,dk ,\qquad
\nabla_k^2\mathcal E=\frac{1}{k^2}\frac{d}{dk}\left(k^2\frac{d\mathcal E}{dk}\right).
\]

Take the band \(\mathcal E(1+\alpha\mathcal E)=\hbar^2k^2/2m\), where the given \(m=0.07\,m_e\) is now read as the mass at the bottom of the band. If it is instead the optical mass at the actual density, the correction below must not be applied. Differentiation gives \(d\mathcal E/dk=\hbar^2k/[m(1+2\alpha\mathcal E)]\). Integrating by parts, with vanishing boundary terms,

\[
\frac{n}{m_{\rm opt}}=\frac{1}{3\pi^2m}\int_0^\infty\left(-\frac{\partial f}{\partial\mathcal E}\right)\frac{k^3}{1+2\alpha\mathcal E}\,d\mathcal E .
\]

The density itself, \(n=\pi^{-2}\int k^2f\,dk\), becomes by the same step

\[
n=\frac{1}{3\pi^2}\int_0^\infty\left(-\frac{\partial f}{\partial\mathcal E}\right)k^3\,d\mathcal E .
\]

For \(\alpha=0\) the two integrals coincide and \(m_{\rm opt}=m\) at every temperature. For \(\alpha>0\) the optical mass exceeds \(m\). The reflectivity condition fixes \(n/m_{\rm opt}\), so a heavier optical mass means more electrons.

With the rough GaAs value \(\alpha=0.6\) eV\(^{-1}\) at 300 K, solving for the chemical potential at the required \(n/m_{\rm opt}\) gives \(m_{\rm opt}=0.0792\,m_e\). The density rises by 13.2%, to \(2.209\times10^{18}\) cm\(^{-3}\). A simple estimate shows the origin of most of this. The parabolic Fermi energy at 0 K is 81.3 meV, for which \(1+2\alpha\mathcal E\approx1.10\). The Fermi energy is about three times the thermal energy of 25.85 meV, so the electrons are degenerate, but the thermal spread is not negligible.

## The ideal result beside a real film

The given permittivity and mass lie roughly in the regime of heavily doped n-type GaAs, and neither is far from typical there. Such a film breaks the assumptions of no damping, a silent lattice and a constant mass. With the rough inputs above, these shift the density by −3.9%, −8.3% and +13.2% respectively, relative to the ideal result. Treated together, with \(\tau\) kept at 99.5 fs, they give \(1.943\times10^{18}\) cm\(^{-3}\), only 0.4% below it. This closeness is a cancellation between opposing corrections for one set of inputs and does not show that the simple model is accurate to 0.4%. If only one of the corrections were included, the answer would move by between about 4 and 13%. A density inferred from a measured minimum therefore needs the mobility, the meaning of \(\varepsilon_b\) and the optical mass to be stated with it. These estimates still assume a uniform film, an undamped lattice oscillator, and a scattering time at 20 µm equal to the one inferred from the mobility, which is measured in a steady field. The last assumption matters: with \(\tau\) 30% shorter, the combined shift would be −2.9% instead of −0.4%. The value 99.5 fs also uses the band-bottom mass; the same mobility with the optical mass gives \(\tau\approx112\) fs and a combined shift of +0.2%.

The ideal film of the problem has \(n\approx1.95\times10^{18}\) cm\(^{-3}\); the numerical output lists the values for the ideal film and for each correction.

## Calculated quantities

```
Background permittivity: 11.0
Effective mass: 0.07 electron masses
Wavelength of zero reflectivity: 20.0 um
Angular frequency: 9.4183e+13 rad/s
Photon energy: 61.99 meV
Plasma frequency, background excluded: 2.9783e+14 rad/s
Density from formula: 1.951e+18 cm^-3
Density from motion and field matching: 1.951e+18 cm^-3
Density if permittivity 0 is wrongly used: 2.146e+18 cm^-3
Total-reflection edge at correct density: 20.98 um
Density if zero is read at 20.1 um: 1.932e+18 cm^-3
Bare substrate reflectivity: 0.2880
Undamped 2 um film on substrate, reflectivity: 0.2880
Rough mobility: 2500.0 cm2/Vs
Scattering time: 99.5 fs
Angular frequency times scattering time: 9.37
Damped permittivity at 20 um, real part: 1.113
Damped permittivity at 20 um, imaginary part: 1.055
Damped front reflectivity at 20 um: 0.0482
Damped minimum position at ideal density: 19.62 um
Damped minimum reflectivity: 0.0429
Absorption length at 20 um: 3.47 um
Damped 2 um film on substrate, reflectivity at 20 um: 0.2635
Damped 10 um film on substrate, reflectivity at 20 um: 0.0601
Density with damping only: 1.875e+18 cm^-3
Rough TO phonon energy: 33.0 meV
Rough LO phonon energy: 36.0 meV
Lattice term in permittivity at 20 um: -0.827
Density with lattice term only: 1.790e+18 cm^-3
Rough non-parabolicity: 0.6 1/eV
Temperature: 300.0 K
Thermal energy: 25.85 meV
Parabolic Fermi energy at 0 K: 81.3 meV
Mean optical mass: 0.0792 electron masses
Density with non-parabolic band at 300 K only: 2.209e+18 cm^-3
Density with all three effects: 1.943e+18 cm^-3
Change of density, damping only: -3.9 %
Change of density, lattice only: -8.3 %
Change of density, band only: 13.2 %
Change of density, all three: -0.4 %
```
